# Elastic stability of a cubic crystal under hydrostatic pressure

## 1. Premises and conventions

**Reference state.** A cubic crystal is in equilibrium at hydrostatic pressure $P$, with $P>0$ for compression. Its volume in this state is $V$. Strain is counted from this compressed state, not from the state at zero pressure.

**Strain.** A homogeneous deformation takes each point $X$ to $x=FX$, with $\det F>0$. The Lagrangian strain is
$$\eta=\tfrac12\left(F^{T}F-1\right).$$
Axes lie along the cube edges. In Voigt notation $\eta_1=\eta_{11}$, $\eta_2=\eta_{22}$, $\eta_3=\eta_{33}$, $\eta_4=2\eta_{23}$, $\eta_5=2\eta_{13}$, $\eta_6=2\eta_{12}$.

**Energy.** $E$ is the energy of the deformed piece of crystal, with the atoms in the cell relaxed at each strain. It is smooth near $\eta=0$. A rigid rotation does not change it, so it depends on $F$ through $\eta$ alone. At a fixed temperature, read $E$ as the Helmholtz free energy; the steps are the same.

**Elastic constants.**
$$C_{ij}=\frac1V\left.\frac{\partial^2E}{\partial\eta_i\,\partial\eta_j}\right|_{\eta=0}.$$
Both $V$ and $C_{ij}$ belong to the state at pressure $P$. Cubic symmetry leaves three independent constants, $C_{11}$, $C_{12}$ and $C_{44}$.

**Stability.** The surroundings hold $P$ constant. The relevant function is the enthalpy
$$H(\eta)=E(\eta)+P\,\Omega(\eta),$$
where $\Omega$ is the deformed volume. The crystal is called stable if the second-order part of $H$ is positive for every $\eta\neq0$. This is stability against small homogeneous strain; distortions that vary from cell to cell are not tested.

## 2. Volume to second order

From $F^TF=1+2\eta$ follows $(\det F)^2=\det(1+2\eta)$, hence
$$\frac{\Omega}{V}=\sqrt{\det(1+2\eta)}=\exp\left[\tfrac12\operatorname{tr}\ln(1+2\eta)\right].$$
Expand the logarithm:
$$\tfrac12\operatorname{tr}\ln(1+2\eta)=\operatorname{tr}\eta-\operatorname{tr}\eta^2+O(\eta^3).$$
Expand the exponential:
$$\frac{\Omega}{V}=1+\operatorname{tr}\eta+\tfrac12(\operatorname{tr}\eta)^2-\operatorname{tr}\eta^2+O(\eta^3).$$
In Voigt components,
$$\operatorname{tr}\eta^2=\eta_1^2+\eta_2^2+\eta_3^2+\tfrac12\left(\eta_4^2+\eta_5^2+\eta_6^2\right).$$
The second-order part of $\Omega/V$ is therefore
$$\eta_1\eta_2+\eta_2\eta_3+\eta_3\eta_1-\tfrac12\sum_{i=1}^{6}\eta_i^2 .$$
Let $D_{ij}$ be the second derivatives of $\Omega/V$ at $\eta=0$. Then
$$D_{11}=-1,\qquad D_{12}=+1,\qquad D_{44}=-1,$$
with the same values for the components related by cubic symmetry, and zero for the rest.

## 3. The linear terms cancel

Equilibrium at pressure $P$ means that $H$ is stationary at $\eta=0$. The linear part of $\Omega/V$ is $\eta_1+\eta_2+\eta_3$, so
$$\frac1V\frac{\partial E}{\partial\eta_i}=-P\quad(i=1,2,3),\qquad \frac1V\frac{\partial E}{\partial\eta_i}=0\quad(i=4,5,6).$$
The energy is thus
$$\frac{E(\eta)-E(0)}{V}=-P(\eta_1+\eta_2+\eta_3)+\tfrac12\sum_{ij}C_{ij}\eta_i\eta_j+O(\eta^3).$$
For $P\neq0$ the energy itself is not stationary. Its second derivatives alone do not decide stability.

## 4. Enthalpy Hessian

Add $P\,\Omega/V$. The linear terms drop out:
$$\frac{H(\eta)-H(0)}{V}=\tfrac12\sum_{ij}B_{ij}\eta_i\eta_j+O(\eta^3),\qquad B_{ij}=C_{ij}+P\,D_{ij}.$$
Hence
$$\boxed{B_{11}=C_{11}-P,\qquad B_{12}=C_{12}+P,\qquad B_{44}=C_{44}-P.}$$

**Change of strain variable.** Take a symmetric $F=1+\varepsilon$. Then $\eta=\varepsilon+\tfrac12\varepsilon^2$. Since $H$ has no linear term, the quadratic part of $\eta$ enters $H$ at third order, and $B_{ij}$ stays the same.

The second derivatives of $E$ do change, because the linear term $-P\operatorname{tr}\eta$ supplies $-\tfrac12P\operatorname{tr}\varepsilon^2$. With $\varepsilon$ in Voigt notation, the second derivatives of $E/V$ are
$$C_{11}-P,\qquad C_{12},\qquad C_{44}-\tfrac12P .$$
So the strain measure must be stated along with the constants when $P\neq0$.

## 5. Positive definiteness

Write $s=\eta_1+\eta_2+\eta_3$. The normal strains contribute
$$B_{11}\sum_{i\le3}\eta_i^2+B_{12}\Big(s^2-\sum_{i\le3}\eta_i^2\Big).$$
Collect $s^2$ and use
$$\sum_{i\le3}\eta_i^2-\tfrac13s^2=\tfrac13\left[(\eta_1-\eta_2)^2+(\eta_2-\eta_3)^2+(\eta_3-\eta_1)^2\right].$$
The full quadratic form becomes
$$\begin{aligned}\sum_{ij}B_{ij}\eta_i\eta_j={}&\tfrac13(B_{11}+2B_{12})\,s^2\\&+\tfrac13(B_{11}-B_{12})\left[(\eta_1-\eta_2)^2+(\eta_2-\eta_3)^2+(\eta_3-\eta_1)^2\right]\\&+B_{44}\left(\eta_4^2+\eta_5^2+\eta_6^2\right).\end{aligned}$$

*Sufficient.* If the three coefficients are positive, no term is negative. The sum vanishes only if $s=0$, $\eta_1=\eta_2=\eta_3$ and $\eta_4=\eta_5=\eta_6=0$, which means $\eta=0$.

*Necessary.* Three strains isolate the coefficients:

- $\eta_1=\eta_2=\eta_3$, others zero: the first term remains.
- $\eta_1=-\eta_2$, others zero: the second term remains.
- $\eta_4\neq0$, others zero: the third term remains.

Each coefficient must therefore be positive. Insert the $B_{ij}$ of section 4:
$$\boxed{C_{11}+2C_{12}+P>0,\qquad C_{11}-C_{12}-2P>0,\qquad C_{44}-P>0.}$$

If a coefficient is negative, $H$ falls along the corresponding strain and the state is unstable. If one is zero and none is negative, terms beyond second order decide whether $H$ has a minimum.

**Check at constant volume.** Take $F=\mathrm{diag}(e^{q},e^{-q},1)$. The volume is unchanged, so $P\,\Omega$ is constant. The strains are
$$\eta_1=\tfrac12(e^{2q}-1),\qquad \eta_2=\tfrac12(e^{-2q}-1).$$
To second order $\eta_1+\eta_2=2q^2$, $\eta_1^2+\eta_2^2=2q^2$ and $\eta_1\eta_2=-q^2$. The energy of section 3 gives
$$\frac{H(q)-H(0)}{V}=(C_{11}-C_{12}-2P)\,q^2+O(q^3).$$
Here the term $-2P$ comes from the linear part of $E$, since the volume does no work.

## 6. Stress and bulk modulus

The second Piola–Kirchhoff stress is $S=V^{-1}\partial E/\partial\eta$, and the Cauchy stress is $\sigma=FSF^{T}/\det F$, positive in tension. For symmetric $F=1+\varepsilon$, to first order,
$$S=-P\,1+C\varepsilon,\qquad \frac1{\det F}=1-\operatorname{tr}\varepsilon,$$
where $C\varepsilon$ is the stress formed with the constants $C_{ij}$. Multiplying out,
$$\sigma=-P\,1+C\varepsilon+P(\operatorname{tr}\varepsilon)\,1-2P\varepsilon .$$
Two components show the pattern:
$$\sigma_{11}+P=(C_{11}-P)\varepsilon_1+(C_{12}+P)(\varepsilon_2+\varepsilon_3),\qquad \sigma_{23}=(C_{44}-P)\varepsilon_4 .$$
The coefficients are the $B_{ij}$. If constants at pressure are given as Cauchy stress–strain coefficients, they already contain the pressure terms. The criteria are then $B_{11}+2B_{12}>0$, $B_{11}-B_{12}>0$ and $B_{44}>0$, with nothing added.

For uniform strain $\varepsilon_1=\varepsilon_2=\varepsilon_3=e$, the pressure changes by $dP=-(B_{11}+2B_{12})\,e$ and the volume by $d\ln\Omega=3e$. Thus
$$\boxed{K=-\frac{dP}{d\ln\Omega}=\frac{B_{11}+2B_{12}}3=\frac{C_{11}+2C_{12}+P}{3}.}$$
The first stability condition is $K>0$.

## 7. Illustration: a model of rock-salt MgO up to 100 GPa

**Data.** Compiled values (Råsander 2015) are $C_{11}=$ 306 GPa, $C_{12}=$ 95 GPa and $C_{44}=$ 157 GPa. They are assumed to hold at $P=0$, where $B_{ij}=C_{ij}$.

**Model.** The crystal is assumed to have an equilibrium rock-salt state at each pressure in the range. Each of the combinations $C_{11}+2C_{12}$, $C_{11}-C_{12}$ and $C_{44}$ is assumed not to fall below its value at $P=0$. No further pressure law is needed. The criteria then have the lower bounds
$$\begin{aligned}C_{11}+2C_{12}+P&\ge C_{11}(0)+2C_{12}(0)+P,\\ C_{11}-C_{12}-2P&\ge C_{11}(0)-C_{12}(0)-2P,\\ C_{44}-P&\ge C_{44}(0)-P.\end{aligned}$$

Lower bounds, all in GPa:

| $P$ | $C_{11}+2C_{12}+P$ | $C_{11}-C_{12}-2P$ | $C_{44}-P$ | $K$ |
|---|---|---|---|---|
| 0 | 496 | 211 | 157 | 165 |
| 50.0 | 546 | 111 | 107 | 182 |
| 100 | 596 | 11.0 | 57.0 | 199 |

The first bound rises with $P$ and is positive at $P=0$. The other two fall with $P$ and are still positive at 100 GPa. All three criteria are therefore met throughout the range, and the model crystal is stable against homogeneous strain.

The smallest bound at the upper end belongs to $C_{11}-C_{12}-2P$. There the pressure term $2P$ equals 0.948 of the zero-pressure difference $C_{11}-C_{12}$. This bound reaches zero at
$$P_2=\tfrac12\left[C_{11}(0)-C_{12}(0)\right],$$
which is 105.5 GPa. The bound on $C_{44}-P$ reaches zero at the higher pressure of 157 GPa.

$P_2$ is an instability pressure if $C_{11}-C_{12}$ stays constant. If the difference grows with pressure, the crystal still satisfies the second criterion at $P_2$.